# Random dimer filling of an open chain: stranded sites at saturation: test program

```python
"""Random dimer filling of an open chain of N sites.

Result under test: if every adjacent empty pair is equally likely to be
filled next, the mean number of stranded empty sites at saturation is
    S_N = sum_{k=0}^{N-1} (N-k) (-2)^k / k!  =  (N+2) exp(-2) + R_N,
with sign(R_N) = (-1)^(N+1) and |R_N| <= 2^(N+1)/(N+1)!.
Symbols: tau = pair filling rate times time; w = probability that a link
between neighbours is broken; q = probability that a site is missing.
Example: Al(CH3)3 bridging neighbouring OH groups on Si(100) dimer rows.
Rules: 'pair'  = every empty pair equally likely (the model);
       'site'  = land on a site, then choose an empty neighbour;
       'block' = as 'pair', but two dimers may not touch.
"""
from fractions import Fraction
from functools import lru_cache
from math import exp, factorial, sqrt, pi
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import expm_multiply


def enumerate_mean(n_sites, rule="pair", ring=False):
    """Exact mean from whole-chain configurations; no gap factorization."""
    @lru_cache(maxsize=None)
    def mean_left(mask):
        def is_free(i):
            return 0 <= i < n_sites and not (mask >> i) & 1

        def is_filled(i):
            return 0 <= i < n_sites and bool((mask >> i) & 1)

        total, weight_sum = Fraction(0), Fraction(0)
        for i in range(n_sites if ring else n_sites - 1):
            j = (i + 1) % n_sites
            if not (is_free(i) and is_free(j)):
                continue
            weight = Fraction(1)
            if rule == "site":
                weight = sum(Fraction(1, is_free(s - 1) + is_free(s + 1))
                             for s in (i, j))
            if rule == "block" and (is_filled(i - 1) or is_filled(j + 1)):
                continue
            total += weight * mean_left(mask | (1 << i) | (1 << j))
            weight_sum += weight
        if weight_sum == 0:
            return Fraction(n_sites - bin(mask).count("1"))
        return total / weight_sum
    return mean_left(0)


def gap_recursion(n_max, rule="pair"):
    """Means for all chain lengths from the independent-gap recursion."""
    mean = [Fraction(0), Fraction(1)]

    def rest(m):
        if rule == "block" and m > 0:
            return 1 + mean[m - 1]
        return mean[m]

    for n in range(2, n_max + 1):
        total, weight_sum = Fraction(0), Fraction(0)
        for i in range(1, n):
            weight = Fraction(1)
            if rule == "site":
                weight = Fraction(2 + (i == 1) + (i == n - 1), 2)
            total += weight * (rest(i - 1) + rest(n - i - 1))
            weight_sum += weight
        mean.append(total / weight_sum)
    return mean


def closed_form(n):
    return sum((Fraction((n - k) * (-2) ** k, factorial(k))
                for k in range(n)), Fraction(0))


def simulate(site_present, link_intact, rng):
    """Try intact links in random order; return the number of empty sites."""
    free = site_present.tolist()
    for i in rng.permutation(np.flatnonzero(link_intact)).tolist():
        if free[i] and free[i + 1]:
            free[i] = free[i + 1] = False
    return sum(free)


# Recursions and closed form against exact enumeration
N_MAX = 60
S = gap_recursion(N_MAX)
S_site = gap_recursion(N_MAX, "site")
S_block = gap_recursion(N_MAX, "block")
for n in range(1, 12):
    assert enumerate_mean(n) == S[n]
    assert enumerate_mean(n, "site") == S_site[n]
    assert enumerate_mean(n, "block") == S_block[n]
assert all(closed_form(n) == S[n] for n in range(N_MAX + 1))
for n in range(4, 12):
    assert enumerate_mean(n, ring=True) == S[n - 2]

# Generating function: differential equation and series coefficients
x = sp.symbols("x")
G = x * sp.exp(-2 * x) / (1 - x) ** 2
assert sp.simplify(x * sp.diff(G, x) - G - 2 * x**2 * G / (1 - x)) == 0
series = sp.expand(sp.series(G, x, 0, 10).removeO())
for n in range(1, 10):
    exact = enumerate_mean(n)
    assert series.coeff(x, n) == sp.Rational(exact.numerator,
                                             exact.denominator)

# Remainder: sign, upper bound, and leading size
mp.mp.dps = 120
remainder, bound = [], []
for n in range(N_MAX + 1):
    value = mp.mpf(S[n].numerator) / S[n].denominator
    remainder.append(value - (n + 2) * mp.exp(-2))
    bound.append(mp.mpf(2) ** (n + 1) / mp.factorial(n + 1))
    assert remainder[n] * (-1) ** (n + 1) > 0
    assert abs(remainder[n]) <= bound[n]
    if n >= 3:
        assert abs(remainder[n]) >= bound[n] * (1 - mp.mpf(4) / (n + 2))

# Example: geometry from the silicon lattice, the rest rough typical choices
N_ROW = 50
lattice_nm = const.physical_constants["lattice parameter of silicon"][0] * 1e9
spacing_nm = lattice_nm / sqrt(2)
row_pitch_nm = 2 * spacing_nm
site_area_nm2 = spacing_nm * row_pitch_nm
temperature_K = 473.0
pressure_Torr = 0.1
pulse_s = 0.1
sticking = 1e-3
mass_u = 72.1
attempt_Hz = 1e13
bridge_barrier_eV = 0.9
hop_barrier_eV = 1.8
al_o_bond_nm = 0.175
si_dimer_nm = 0.24
molecule_width_nm = 0.65
methyl_width_nm = 0.40

kT_J = const.k * temperature_K
kT_eV = kT_J / const.e
flux = pressure_Torr * const.torr / sqrt(
    2 * pi * mass_u * const.atomic_mass * kT_J)
landing_rate = sticking * flux * site_area_nm2 * 1e-18
tau_pulse = landing_rate * pulse_s
bridge_rate = attempt_Hz * exp(-bridge_barrier_eV / kT_eV)
slow_bridge_rate = attempt_Hz * exp(-(bridge_barrier_eV + 0.1) / kT_eV)
hops_in_pulse = attempt_Hz * exp(-hop_barrier_eV / kT_eV) * pulse_s


def empty_run(n, tau):
    return exp(-(n - 1) * tau - 2 * (1 - exp(-tau)))


# Time dependence against the full master equation on a 12-site ring
RING = 12
rows, cols, rates = [], [], []
for mask in range(2**RING):
    for i in range(RING):
        pair = (1 << i) | (1 << ((i + 1) % RING))
        if mask & pair == 0:
            rows += [mask | pair, mask]
            cols += [mask, mask]
            rates += [1.0, -1.0]
generator = coo_matrix((rates, (rows, cols)),
                       shape=(2**RING, 2**RING)).tocsr()
start = np.zeros(2**RING)
start[0] = 1.0
masks = np.arange(2**RING)
for tau in (0.5, 1.0, tau_pulse):
    probability = expm_multiply(generator * tau, start)
    for n in (1, 2, 3):
        measured = probability[(masks & (2**n - 1)) == 0].sum()
        assert abs(measured - empty_run(n, tau)) < 5e-5

# Full distribution for the example row, checked by simulation
distribution = [np.array([1.0]), np.array([0.0, 1.0])]
for n in range(2, N_ROW + 1):
    acc = np.zeros(n + 1)
    for k in range(n - 1):
        product = np.convolve(distribution[k], distribution[n - 2 - k])
        acc[:len(product)] += product / (n - 1)
    distribution.append(acc)
counts = np.arange(N_ROW + 1)
mean_row = float(S[N_ROW])
mean_distribution = float(counts @ distribution[N_ROW])
spread_row = sqrt(float(counts**2 @ distribution[N_ROW])
                  - mean_distribution**2)
assert abs(mean_distribution - mean_row) < 1e-9
rng = np.random.default_rng(12345)
N_RUNS = 20000
all_sites = np.ones(N_ROW, bool)
all_links = np.ones(N_ROW - 1, bool)
sample = np.array([simulate(all_sites, all_links, rng)
                   for _ in range(N_RUNS)])
assert abs(sample.mean() - mean_row) < 5 * spread_row / sqrt(N_RUNS)
assert abs(sample.std() - spread_row) < 0.06
assert np.all(sample % 2 == N_ROW % 2)

# Broken links and missing sites against simulation of a long row
LONG = 400000
w_few, w_random, q_missing = 0.05, 0.5, 0.05
for w in (w_few, w_random):
    intact = rng.random(LONG - 1) > w
    fraction = simulate(np.ones(LONG, bool), intact, rng) / LONG
    assert abs(fraction - exp(-2 * (1 - w))) < 0.005
present = rng.random(LONG) > q_missing
fraction = simulate(present, np.ones(LONG - 1, bool), rng) / LONG
missing_formula = (1 - q_missing) * exp(-2 * (1 - q_missing))
assert abs(fraction - missing_formula) < 0.003

bridges = (N_ROW - mean_row) / 2
side_distance_nm = sqrt(spacing_nm**2 + si_dimer_nm**2)
contact_nm = (molecule_width_nm + methyl_width_nm) / 2

print("N, S_N exact, S_N, (N+2)exp(-2), R_N, bound:")
for n in (1, 2, 3, 4, 5, 6, 8, 10):
    print(f"{n:2d} {str(S[n]):>10s} {float(S[n]):.6f} "
          f"{(n + 2) * exp(-2):.6f} {float(remainder[n]):+.2e} "
          f"{float(bound[n]):.2e}")
print(f"exp(-2) = {exp(-2):.6f}")
print(f"Row length N = {N_ROW} sites = {N_ROW * spacing_nm:.1f} nm")
print(f"OH spacing along row = {spacing_nm:.3f} nm")
print(f"Row pitch = {row_pitch_nm:.3f} nm")
print(f"Area per OH = {site_area_nm2:.3f} nm^2")
print(f"Mean stranded OH per row = {mean_row:.4f}")
print(f"(N+2)exp(-2) for row = {(N_ROW + 2) * exp(-2):.4f}")
print(f"R_N for row = {mp.nstr(remainder[N_ROW], 3)}")
print(f"Standard deviation per row = {spread_row:.3f}")
print(f"Simulated mean, deviation = {sample.mean():.3f}, {sample.std():.3f}")
print(f"Stranded fraction = {mean_row / N_ROW:.4f}")
print(f"Stranded density = {mean_row / N_ROW / site_area_nm2:.3f} nm^-2")
print(f"Mean bridges per row = {bridges:.3f}")
print(f"Extra Al if every stranded OH is capped = {100 * mean_row / bridges:.1f} %")
print(f"Site-first rule: stranded per row = {float(S_site[N_ROW]):.3f}")
print(f"No-touch rule: unused per row = {float(S_block[N_ROW]):.3f}")
print(f"Long-row stranded fraction, w={w_few}: {exp(-2 * (1 - w_few)):.4f}")
print(f"Long-row stranded fraction, w={w_random}: {exp(-2 * (1 - w_random)):.4f}")
print(f"Long-row stranded per original site, q={q_missing}: {missing_formula:.4f}")
print(f"Al-O bond (rough) = {al_o_bond_nm} nm; two = {2*al_o_bond_nm:.2f} nm")
print(f"Si dimer bond (rough) = {si_dimer_nm} nm")
print(f"Opposite-side Si-Si distance = {side_distance_nm:.3f} nm")
print(f"Widths: molecule {molecule_width_nm}, methyl {methyl_width_nm} nm")
print(f"Contact distance = {contact_nm:.3f} nm")
print(f"Closest bridge centres = {2 * spacing_nm:.3f} nm")
print(f"T = {temperature_K:.0f} K, P = {pressure_Torr} Torr")
print(f"Pulse = {pulse_s} s, sticking = {sticking:.0e}, mass = {mass_u} u")
print(f"Landing rate per OH = {landing_rate:.1f} s^-1")
print(f"Pulse dose tau, if pair rate = landing rate: {tau_pulse:.2f}")
print(f"Open pairs per site after pulse = {empty_run(2, tau_pulse):.2e}")
print(f"Excess empty fraction = {empty_run(1, tau_pulse) - exp(-2):.2e}")
print(f"Attempt rate (rough) = {attempt_Hz:.0e} s^-1")
print(f"Second-bond barrier = {bridge_barrier_eV} eV")
print(f"Second-bond rate = {bridge_rate:.2e} s^-1")
print(f"Landing/second-bond rate = {landing_rate / bridge_rate:.3f}")
print(f"Same, barrier +0.1 eV = {landing_rate / slow_bridge_rate:.3f}")
print(f"Hop barrier = {hop_barrier_eV} eV")
print(f"Hops per bridge in pulse = {hops_in_pulse:.1e}")
print("tests ok")
```

It prints:

```
N, S_N exact, S_N, (N+2)exp(-2), R_N, bound:
 1          1 1.000000 0.406006 +5.94e-01 2.00e+00
 2          0 0.000000 0.541341 -5.41e-01 1.33e+00
 3          1 1.000000 0.676676 +3.23e-01 6.67e-01
 4        2/3 0.666667 0.812012 -1.45e-01 2.67e-01
 5          1 1.000000 0.947347 +5.27e-02 8.89e-02
 6      16/15 1.066667 1.082682 -1.60e-02 2.54e-02
 8    142/105 1.352381 1.353353 -9.72e-04 1.41e-03
10  4604/2835 1.623986 1.624023 -3.75e-05 5.13e-05
exp(-2) = 0.135335
Row length N = 50 sites = 19.2 nm
OH spacing along row = 0.384 nm
Row pitch = 0.768 nm
Area per OH = 0.295 nm^2
Mean stranded OH per row = 7.0374
(N+2)exp(-2) for row = 7.0374
R_N for row = -1.35e-51
Standard deviation per row = 1.952
Simulated mean, deviation = 7.046, 1.958
Stranded fraction = 0.1407
Stranded density = 0.477 nm^-2
Mean bridges per row = 21.481
Extra Al if every stranded OH is capped = 32.8 %
Site-first rule: stranded per row = 6.413
No-touch rule: unused per row = 22.348
Long-row stranded fraction, w=0.05: 0.1496
Long-row stranded fraction, w=0.5: 0.3679
Long-row stranded per original site, q=0.05: 0.1421
Al-O bond (rough) = 0.175 nm; two = 0.35 nm
Si dimer bond (rough) = 0.24 nm
Opposite-side Si-Si distance = 0.453 nm
Widths: molecule 0.65, methyl 0.4 nm
Contact distance = 0.525 nm
Closest bridge centres = 0.768 nm
T = 473 K, P = 0.1 Torr
Pulse = 0.1 s, sticking = 1e-03, mass = 72.1 u
Landing rate per OH = 56.1 s^-1
Pulse dose tau, if pair rate = landing rate: 5.61
Open pairs per site after pulse = 4.99e-04
Excess empty fraction = 9.94e-04
Attempt rate (rough) = 1e+13 s^-1
Second-bond barrier = 0.9 eV
Second-bond rate = 2.57e+03 s^-1
Landing/second-bond rate = 0.022
Same, barrier +0.1 eV = 0.253
Hop barrier = 1.8 eV
Hops per bridge in pulse = 6.6e-08
tests ok
```
